# Why is a shallow donor not half filled at its own level?: verification in Python

```python
# Result under test: a donor with level E_d, two spin states and no double
# occupancy holds f = 1/(1 + exp((E_d - mu)/kT)/2) electrons on average, so
# f = 2/3 at mu = E_d.  mu: Fermi energy, kT: thermal energy, U: repulsion of
# two electrons on one donor, N_d and N_a: donor and acceptor densities,
# n: free-electron density.  Energies in eV from the conduction-band edge.
import numpy as np
from math import factorial, gamma, pi, exp, log, sqrt
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.linalg import eigh, null_space
from scipy.optimize import brentq, minimize_scalar

q = const.e
k_ev = const.k / q
hartree = const.physical_constants["Hartree energy in eV"][0]
bohr = const.physical_constants["Bohr radius"][0] * 1e10   # angstrom


def filling(level, mu, kT):
    """Derived donor formula."""
    return 1 / (1 + 0.5 * np.exp((level - mu) / kT))


# Fock-space operators of two spin-orbitals
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
parity = np.diag([1.0, -1.0])
c_up = np.kron(lower, np.eye(2))
c_dn = np.kron(parity, lower)
n_up, n_dn = c_up.T @ c_up, c_dn.T @ c_dn
number = n_up + n_dn
spin_flip = c_up.T @ c_dn + c_dn.T @ c_up


def fock_filling(level, mu, kT, U, splitting=0.0):
    """Grand-canonical trace; transverse field splits the spins by 2*splitting."""
    H = (level - mu) * number + U * n_up @ n_dn + splitting * spin_flip
    energy, vec = np.linalg.eigh(H)
    weight = np.exp(-(energy - energy.min()) / kT)
    electrons = np.einsum("ij,ik,kj->j", vec, number, vec)
    return float(weight @ electrons / weight.sum())


def rate_filling(level, mu, kT, spins):
    """Steady state of capture from and emission to a band, one electron at most."""
    p = 1 / (1 + exp((level - mu) / kT))
    R = np.zeros((spins + 1, spins + 1))
    for j in range(1, spins + 1):
        R[j, 0] += p
        R[0, 0] -= p
        R[0, j] += 1 - p
        R[j, j] -= 1 - p
    prob = null_space(R)[:, 0]
    prob = prob / prob.sum()
    return float(prob[1:].sum())


# Two-electron ion: s = r1+r2, t = r1-r2, u = r12; polynomials times exp(-k s)
def multiply(a, b):
    out = {}
    for pa, ca in a.items():
        for pb, cb in b.items():
            key = (pa[0] + pb[0], pa[1] + pb[1], pa[2] + pb[2])
            out[key] = out.get(key, 0.0) + ca * cb
    return out


def integrate(poly, k):
    """Integral over 0 < t < u < s, with powers ordered (s, u, t)."""
    return sum(co * factorial(a + b + c + 2)
               / ((c + 1) * (b + c + 2) * (2 * k) ** (a + b + c + 3))
               for (a, b, c), co in poly.items())


def two_electron_energy(k, degree, Z=1.0, repulsion=1.0):
    powers = [(a, b, c) for a in range(degree + 1) for b in range(degree + 1)
              for c in range(0, degree + 1, 2) if a + b + c <= degree]
    funcs = []
    for a, b, c in powers:
        ds = {(a, b, c): -k}
        if a:
            ds[(a - 1, b, c)] = float(a)
        du = {(a, b - 1, c): float(b)} if b else {}
        dt = {(a, b, c - 1): float(c)} if c else {}
        funcs.append(({(a, b, c): 1.0}, ds, du, dt))
    volume = {(2, 1, 0): 1.0, (0, 1, 2): -1.0}
    cross_su = {(1, 2, 0): 1.0, (1, 0, 2): -1.0}
    cross_tu = {(2, 0, 1): 1.0, (0, 2, 1): -1.0}
    potential = {(1, 1, 0): -4 * Z, (2, 0, 0): repulsion, (0, 0, 2): -repulsion}
    size = len(funcs)
    H, S = np.zeros((size, size)), np.zeros((size, size))
    for i in range(size):
        f, fs, fu, ft = funcs[i]
        for j in range(i + 1):
            g, gs, gu, gt = funcs[j]
            fg = multiply(f, g)
            S[i, j] = S[j, i] = integrate(multiply(volume, fg), k)
            value = integrate(multiply(potential, fg), k)
            for w, x, y in ((volume, fs, gs), (volume, fu, gu), (volume, ft, gt),
                            (cross_su, fs, gu), (cross_su, fu, gs),
                            (cross_tu, ft, gu), (cross_tu, fu, gt)):
                value += integrate(multiply(w, multiply(x, y)), k)
            H[i, j] = H[j, i] = value
    scale = 1 / np.sqrt(np.diag(S))
    return float(eigh(H * np.outer(scale, scale), S * np.outer(scale, scale),
                      eigvals_only=True)[0])


# ---- tests of the occupation formula and of its causes
T = 77.0
kT = k_ev * T
big_U = 5.0
for shift in (-3.0, -1.0, 0.0, 0.7, 2.5):
    mu = -0.05 + shift * kT
    target = filling(-0.05, mu, kT)
    assert abs(fock_filling(-0.05, mu, kT, big_U) - target) < 1e-10
    assert abs(rate_filling(-0.05, mu, kT, 2) - target) < 1e-10
at_level = fock_filling(-0.05, -0.05, kT, big_U)
assert abs(at_level - 2 / 3) < 1e-10
one_spin = rate_filling(-0.05, -0.05, kT, 1)
assert abs(one_spin - 0.5) < 1e-10
no_repulsion = fock_filling(-0.05, -0.05, kT, 0.0)
assert abs(no_repulsion - 1.0) < 1e-10
h = 20 * kT
split_spins = fock_filling(-0.05, -0.05 - h, kT, big_U, h)
assert abs(split_spins - 0.5) < 1e-8
half_point = brentq(lambda m: fock_filling(-0.05, m, kT, big_U) - 0.5,
                    -0.10, 0.0, xtol=1e-14) + 0.05
assert abs(half_point + kT * log(2)) < 1e-9

# ---- tests of the two-electron calculation, then the ion itself
assert abs(two_electron_energy(11 / 16, 0) + (11 / 16) ** 2) < 1e-10
free_pair = two_electron_energy(0.9, 4, repulsion=0.0)
assert -1 - 1e-8 < free_pair < -1 + 1e-4
best = minimize_scalar(lambda k: two_electron_energy(k, 4), bounds=(0.4, 1.1),
                       method="bounded", options={"xatol": 0.01, "maxiter": 12})
ion_energy = best.fun
ion_smaller = two_electron_energy(best.x, 3)
assert ion_energy < -0.5 and 0 <= ion_smaller - ion_energy < 1e-3

# ---- worked example
mass, eps = 0.28, 8.5
N_d, N_a = 3e16, 1e16                       # cm^-3
hartree_eff = hartree * mass / eps ** 2
E_b = hartree_eff / 2
E_d = -E_b
radius = bohr * eps / mass
U = (ion_energy + 1.0) * hartree_eff


def band_constant(temp):
    return 2 * (mass * const.m_e * const.k * temp
                / (2 * pi * const.hbar ** 2)) ** 1.5 * 1e-6


def carriers(binding, temp, spins=2):
    K = band_constant(temp) / spins * exp(-binding / (k_ev * temp))
    b = N_a + K
    return 2 * K * (N_d - N_a) / (b + sqrt(b * b + 4 * K * (N_d - N_a)))


def band_electrons(mu):
    """Density of states times Fermi function, integrated with E = kT y^2."""
    dos = (2 * mass * const.m_e) ** 1.5 / (2 * pi ** 2 * const.hbar ** 3)
    val = quad(lambda y: 2 * y * y / (1 + exp(y * y - mu / kT)), 0, 12,
               epsabs=0, epsrel=1e-10)[0]
    return dos * (kT * q) ** 1.5 * val * 1e-6


mu_film = brentq(lambda m: (band_electrons(m) + N_a
                 - N_d * (1 - fock_filling(E_d, m, kT, big_U))) / N_d,
                 -0.12, -0.01, xtol=1e-14)
n_film = band_electrons(mu_film)
n_formula = carriers(E_b, T)
assert abs(n_film / n_formula - 1) < 1e-3   # Boltzmann band in the formula
mu_wrong = brentq(lambda m: (band_electrons(m) + N_a
                  - N_d * (1 - rate_filling(E_d, m, kT, 1))) / N_d,
                  -0.12, -0.01, xtol=1e-14)
n_wrong = band_electrons(mu_wrong)
assert abs(n_wrong / carriers(E_b, T, 1) - 1) < 1e-3
assert 1.8 < n_wrong / n_film < 2.0

# ---- neglected effects at mu = E_d
w77 = exp(-U / kT)
assert abs(fock_filling(E_d, E_d, kT, U) - (2 + 2 * w77) / (3 + w77)) < 1e-10


def electrons_at_level(temp, double, shell):
    th = k_ev * temp
    one = 2 + (8 * exp(-0.75 * E_b / th) if shell else 0)
    two = exp(-U / th) if double else 0
    return (one + 2 * two) / (1 + one + two)


neighbour = gamma(4 / 3) * (4 * pi * N_d / 3) ** (-1 / 3) * 1e8   # angstrom
assert 4 * radius < neighbour / 2 < 9 * radius    # 2nd Bohr orbit fits, mean 2s radius 6a does not


def broadened(width):
    z = np.linspace(-8, 8, 16001)
    weight = np.exp(-z * z / 2)
    return float((weight * filling(width * z, 0.0, kT)).sum() / weight.sum())


coulomb_width = (q * (2 * N_a * 1e6) ** (1 / 3)
                 / (4 * pi * const.epsilon_0 * eps))
strong_width = 0.030
assert 0.5 < broadened(strong_width) < broadened(coulomb_width) < 2 / 3


def coupling(x):
    """1s-1s matrix element of 1/r about one centre, in effective hartree."""
    return (1 + x) * exp(-x)


def coupling_integrand(eta, xi, x=3.0):
    ra, rb = x * (xi + eta) / 2, x * (xi - eta) / 2
    jac = (x / 2) ** 3 * (xi ** 2 - eta ** 2) * 2 * pi
    return jac * exp(-ra - rb) / pi / rb if rb > 0 else 0.0


direct = dblquad(coupling_integrand, 1, 15, -1, 1)[0]
assert abs(direct - coupling(3.0)) < 1e-6
hop = hartree_eff * coupling(neighbour / radius)
field = 1e-5                                     # MV/cm
drop = field * 1e6 * 2 * radius * 1e-8           # eV across two radii
assert hop < 0.1 * kT and drop < 0.01 * E_b

print(f"electrons per donor at mu = E_d: {at_level:.4f}")
print(f"same, per spin state: {at_level / 2:.4f}")
print(f"same, one spin state only: {one_spin:.4f}")
print(f"same, two spins and U = 0: {no_repulsion:.4f}")
print(f"same, spins split by 40 kT, mu at lower level: {split_spins:.4f}")
for step in (-2, -1, 1, 2):
    print(f"electrons per donor at mu = E_d {step:+d} kT: "
          f"{filling(0.0, step * kT, kT):.4f}")
print(f"temperature: {T:.0f} K")
print(f"thermal energy kT: {kT:.6f} eV")
print(f"half-filling point, mu - E_d: {half_point:.6f} eV")
print(f"effective mass: {mass:.2f} electron masses")
print(f"static dielectric constant: {eps:.1f}")
print(f"donor density N_d: {N_d:.2e} cm^-3")
print(f"acceptor density N_a: {N_a:.2e} cm^-3")
print(f"donor binding energy E_b: {E_b:.5f} eV")
print(f"donor radius: {radius:.2f} angstrom")
print(f"band constant N_c at 77 K: {band_constant(T):.3e} cm^-3")
print(f"constant K at 77 K: {band_constant(T) / 2 * exp(-E_b / kT):.3e} cm^-3")
print(f"film Fermi energy, mu - E_d: {mu_film - E_d:.6f} eV")
print(f"film donor filling: {filling(E_d, mu_film, kT):.4f}")
print(f"free electrons, neutrality solved: {n_film:.3e} cm^-3")
print(f"free electrons, closed formula: {n_formula:.3e} cm^-3")
print(f"mistaken formula, mu - E_d: {mu_wrong - E_d:.6f} eV")
print(f"mistaken formula, free electrons: {n_wrong:.3e} cm^-3")
print(f"ratio mistaken / correct carriers: {n_wrong / n_film:.3f}")
print(f"negative hydrogen ion energy, variational upper bound: {ion_energy:.5f} hartree")
print(f"same, smaller basis: {ion_smaller:.5f} hartree")
print(f"donor repulsion U: {U:.5f} eV")
for temp in (77.0, 300.0):
    print(f"{temp:.0f} K: U/kT = {U / (k_ev * temp):.2f}")
    print(f"{temp:.0f} K, mu = E_d, with double occupancy: "
          f"{electrons_at_level(temp, True, False):.4f}")
    print(f"{temp:.0f} K, mu = E_d, with second shell: "
          f"{electrons_at_level(temp, False, True):.4f}")
    print(f"{temp:.0f} K, mu = E_d, with both: "
          f"{electrons_at_level(temp, True, True):.4f}")
print(f"mean nearest-donor distance: {neighbour:.1f} angstrom")
print(f"electron-transfer coupling at that distance: {hop:.2e} eV")
print(f"Coulomb energy at typical impurity spacing: {coulomb_width:.5f} eV")
print(f"filling at mean level, Gaussian spread of that size: {broadened(coulomb_width):.4f}")
print(f"strong-disorder level spread (chosen): {strong_width:.3f} eV")
print(f"filling at mean level, that spread: {broadened(strong_width):.4f}")
print(f"applied field (chosen): {field:.0e} MV/cm")
print(f"energy drop across two donor radii: {drop:.2e} eV")
for other in (8.0, 9.0):
    binding = hartree * mass / other ** 2 / 2
    print(f"dielectric constant {other:.1f}: E_b = {binding:.5f} eV, "
          f"n = {carriers(binding, T):.2e} cm^-3")
print(f"conduction-band degeneracy measure n/N_c: {n_film / band_constant(T):.2e}")
print("tests ok")
```

Printed output:

```
electrons per donor at mu = E_d: 0.6667
same, per spin state: 0.3333
same, one spin state only: 0.5000
same, two spins and U = 0: 1.0000
same, spins split by 40 kT, mu at lower level: 0.5000
electrons per donor at mu = E_d -2 kT: 0.2130
electrons per donor at mu = E_d -1 kT: 0.4239
electrons per donor at mu = E_d +1 kT: 0.8446
electrons per donor at mu = E_d +2 kT: 0.9366
temperature: 77 K
thermal energy kT: 0.006635 eV
half-filling point, mu - E_d: -0.004599 eV
effective mass: 0.28 electron masses
static dielectric constant: 8.5
donor density N_d: 3.00e+16 cm^-3
acceptor density N_a: 1.00e+16 cm^-3
donor binding energy E_b: 0.05273 eV
donor radius: 16.06 angstrom
band constant N_c at 77 K: 4.835e+17 cm^-3
constant K at 77 K: 8.555e+13 cm^-3
film Fermi energy, mu - E_d: -0.000165 eV
film donor filling: 0.6611
free electrons, neutrality solved: 1.669e+14 cm^-3
free electrons, closed formula: 1.669e+14 cm^-3
mistaken formula, mu - E_d: 0.004277 eV
mistaken formula, free electrons: 3.259e+14 cm^-3
ratio mistaken / correct carriers: 1.953
negative hydrogen ion energy, variational upper bound: -0.52767 hartree
same, smaller basis: -0.52688 hartree
donor repulsion U: 0.04981 eV
77 K: U/kT = 7.51
77 K, mu = E_d, with double occupancy: 0.6669
77 K, mu = E_d, with second shell: 0.6689
77 K, mu = E_d, with both: 0.6692
300 K: U/kT = 1.93
300 K, mu = E_d, with double occupancy: 0.7284
300 K, mu = E_d, with second shell: 0.7887
300 K, mu = E_d, with both: 0.8249
mean nearest-donor distance: 178.3 angstrom
electron-transfer coupling at that distance: 1.93e-05 eV
Coulomb energy at typical impurity spacing: 0.00460 eV
filling at mean level, Gaussian spread of that size: 0.6517
strong-disorder level spread (chosen): 0.030 eV
filling at mean level, that spread: 0.5567
applied field (chosen): 1e-05 MV/cm
energy drop across two donor radii: 3.21e-06 eV
dielectric constant 8.0: E_b = 0.05952 eV, n = 6.09e+13 cm^-3
dielectric constant 9.0: E_b = 0.04703 eV, n = 3.81e+14 cm^-3
conduction-band degeneracy measure n/N_c: 3.45e-04
tests ok
```
